Lanczos Steps for a Bound Exciton: Kaniel-Paige Bound and First Correction

**1. Two excitons, one algorithm**

The lowest optical excitation of GaAs is a pair of weakly bound charges spread over many unit cells, with a binding energy of a few meV. In LiF the pair is compact and bound on the scale of an eV. Both are eigenstates of a Bethe-Salpeter Hamiltonian whose spectrum, once several bands are kept, extends over ten eV or more. When the matrix is too large to diagonalize, it can still be applied to a vector, and the Lanczos method needs nothing else. How many steps does it take to find the bound exciton, and why should the two materials differ?

The Hamiltonian H is taken in the Tamm-Dancoff form, which keeps resonant electron-hole pairs and is Hermitian. The basis is finite and the arithmetic is exact. The start vector |s⟩ is normalized; for an optical spectrum it is the vector of dipole matrix elements. Let

E1 < E2 < ... < EN

be the distinct levels that overlap |s⟩. Dark levels never enter, and a degenerate level enters through one vector, the normalized projection of |s⟩ on its eigenspace. Write

|s⟩ = Σᵢ cᵢ|i⟩,  c² = |c₁|²,  tan²φ = (1 − c²)/c²,
Δ = E2 − E1,  W = EN − E1,  x = √(Δ/W).

Thus Δ is the distance to the next visible level, neither the binding energy nor the band gap. We assume c² > 0 and Δ < W.

After k steps the method has built the space spanned by |s⟩, H|s⟩, ..., H^(k−1)|s⟩. Its lowest Ritz value θ is the minimum of the energy expectation value in that space. Building the space takes m = k − 1 products with H, and the last diagonal element of the projected matrix takes one more.

**2. From the variational principle to a bound**

Every vector in the space has the form p(H)|s⟩, with p a polynomial of degree at most m. Since H|i⟩ = Eᵢ|i⟩, its components are p(Eᵢ)cᵢ. For any real p with p(E1) ≠ 0 the variational principle gives

0 ≤ θ − E1 ≤ Σ_{i≥2} (Eᵢ − E1) p(Eᵢ)²|cᵢ|² / Σ_{i≥1} p(Eᵢ)²|cᵢ|².

The term i = 1 has dropped out of the numerator because E1 − E1 = 0. Now enlarge the right side: replace each Eᵢ − E1 by W, replace each p(Eᵢ)² in the numerator by its largest value, and keep only i = 1 in the denominator. The remaining weights in the numerator add up to 1 − c², so

θ − E1 ≤ W tan²φ · max_{i≥2} p(Eᵢ)² / p(E1)².

We want a polynomial that is small on [E2, EN] and large at E1. Map that interval to [−1, 1] by

z(E) = (2E − E2 − EN)/(EN − E2)

and take p(E) = T_m(z(E)), the Chebyshev polynomial defined by T_m(cos α) = cos(mα). Its modulus is at most 1 on the interval. At the exciton, E1 − E2 = −Δ, E1 − EN = −W and EN − E2 = W − Δ, hence

z(E1) = −(W + Δ)/(W − Δ).

The sign is irrelevant because T_m(−z) = ±T_m(z) and p is squared. Set cosh η = (W + Δ)/(W − Δ). Continuing the defining identity to α = iη gives T_m(cosh η) = cosh(mη). The half-angle formula then simplifies the exponent:

tanh²(η/2) = (cosh η − 1)/(cosh η + 1) = 2Δ/(2W) = x².

So η = 2 artanh x, and the Kaniel-Paige bound reads

θ − E1 ≤ W tan²φ / cosh²(2m artanh x).  (1)

**3. Leading behaviour and first correction**

Two inequalities turn (1) into a plain exponential. First, cosh y ≥ eʸ/2. Second, artanh x = x + x³/3 + x⁵/5 + ... ≥ x, since every term is positive. Therefore

θ − E1 ≤ 4W tan²φ · exp[−4(k − 1)√(Δ/W)].  (2)

This holds for every Δ < W, not just for small ratios. The square root comes from the edge of the interval: near |z| = 1 we have cosh η ≈ 1 + η²/2, so a displacement of order Δ/W produces a growth rate of order √(Δ/W).

To see what (2) gives away, expand (1) with y = 2m artanh x:

1/cosh²y = 4e^(−2y)(1 + e^(−2y))^(−2) = 4e^(−2y)[1 − 2e^(−2y) + ...],
2y = 4mx(1 + x²/3 + ...).

The correction in the bracket dies out exponentially with the number of steps. The correction to the rate does not: it multiplies the bound by exp(−4mx³/3), which grows in importance with m. Once e^(−2y) is small, the leading form gives the size of the bound itself, and not just its logarithm, as long as 4mx³/3 ≪ 1.

Now require the bound to lie below a tolerance τ. Equation (1) asks for cosh y ≥ r with r² = W tan²φ/τ. Define L = ln(4W tan²φ/τ) = ln(4r²). For large r,

2 arcosh r = 2 ln[r + √(r² − 1)] = L − 2e^(−L) + ...

Dividing by 4 artanh x and using 1/artanh x = (1/x)(1 − x²/3 + ...), we obtain

k ≥ 1 + (L/4)√(W/Δ) · [1 − Δ/(3W) + ...].  (3)

Without the bracket the count follows from (2) and is always sufficient. With it, the count follows (1) to first order in Δ/W. The number is rounded up to an integer.

In the opposite limit, Δ → W, all visible excited levels merge into one. Then artanh x diverges and the correction series is useless, but the answer is simple: two visible levels span a two-dimensional space, and k = 2 gives E1 without error.

**4. The start weight of a Wannier exciton**

The overlap enters (3) through a logarithm, but for a large exciton that logarithm is not small. Take one valence and one conduction band and a dipole element that is constant over the N_c points of the Brillouin-zone mesh. Then s(k) = 1/√N_c for each wave vector k. If A(k) is the normalized exciton amplitude,

⟨s|1⟩ = (1/√N_c) Σ_k A(k),

which is the amplitude for electron and hole to sit in the same cell. For an exciton much larger than a cell of volume v, the probability of a given relative cell is v|ψ|², with ψ the envelope function. With ψ(r) = e^(−r/a)/√(πa³),

c² = v|ψ(0)|² = v/(πa³).  (4)

The light creates the pair in one cell, whereas the exciton occupies a volume of order a³. Equation (4) lets the wave-vector integral run to infinity. Cutting it off at a sphere with the volume of the zone lowers c² by about 2 percent for the GaAs inputs below.

**5. Estimates for GaAs and LiF**

For both materials we choose W = 15 eV. This width is set largely by the bands kept in the calculation, and (3) shows that adding high conduction bands raises the count roughly as √W. The tolerance is one percent of the gap, τ = 0.01Δ, so that the exciton is well resolved from its neighbour. Then

L = ln[400 (W/Δ) tan²φ].

For GaAs we use rough inputs: reduced mass μ = 0.05 electron masses, dielectric constant ε = 13, v = 300 bohr³. The hydrogen-like model gives a binding energy E_b = μ/(2ε²) hartree = 4.03 meV and a radius a = ε/μ = 260 bohr. The next visible level is the 2s state at −E_b/4, so

Δ = (3/4)E_b = 3.02 meV,  √(W/Δ) = 70.5,
c² = 300/(π · 260³) = 5.4 × 10⁻⁶,
L = 26.6,  1 + 26.63 × 70.49/4 = 470.3.

Thus 471 steps are sufficient for these inputs. The start weight (4) counts a single pair of bands; when more bands are kept, their bright transitions take up part of the start vector, which lowers c² as long as they mix only weakly into the exciton. The constant dipole is itself a crude assumption for GaAs and errs the other way: the dipole element scales as the momentum element divided by the transition energy, so it peaks at the zone centre, where the exciton lives. A rough comparison of the zone-centre dipole with the total strength implied by the optical dielectric constant suggests a weight about ten times larger than (4), which would lower the count to about 430. The effect of a smaller weight is estimated below. The first correction is invisible here, since Δ/(3W) is below 10⁻⁴. Of the logarithm, ln tan²φ supplies 12.1, nearly half: much of the guaranteed effort pays for the small start weight.

For LiF the hydrogen-like series is not a reliable guide, because the exciton is about as small as a cell. We take a rough gap of 1 eV and choose c² = 0.1, so tan²φ = 9:

√(W/Δ) = 3.87,  L = ln(400 × 15 × 9) = 10.9,
1 + 10.90 × 3.873/4 = 11.6.

The bracket in (3) is 1 − 1/45 and lowers this to 11.3. Both round up to 12 steps. The bound itself is more sensitive than the count: at m = 11 the factor exp(−4mx³/3) is exp(−0.25), a reduction by about a fifth.

The ratio of the two counts is 39, while the ratio of the square roots is 18.2. The ratio of the logarithms contributes another factor 2.4, which would give 44; the added 1 and the rounding up weigh more on the small LiF count and bring the ratio down.

The inputs are rough, so their influence matters more than the last digit. If the gap is halved, with the tolerance kept at one percent of it, the counts become 682 and 17; if it is doubled, 325 and 8. A start weight ten times smaller gives 511 and 14. The value ε = 13 includes lattice screening; with electronic screening alone, ε ≈ 10.9, the GaAs count is 382. For W = 15 eV the estimate is therefore several hundred steps for GaAs and ten to twenty for LiF, as numbers that suffice. A basis with W = 30 eV raises 471 and 12 to 682 and 17.

**6. Can the exponent be improved?**

A bound does not say how fast the method really converges. Consider first one level below a dense band, with the total width set to 1. The band has 400 levels, crowded towards its edges like the zeros of a Chebyshev polynomial, and the start vector has equal weight on all levels. Lanczos runs give these decay rates of the error per step:

Δ/W = 0.01: rate 0.4013, leading form 4x = 0.4000
Δ/W = 0.04: rate 0.8109, leading form 0.8000
Δ/W = 0.16: rate 1.6946, leading form 1.6000

The full expression 4 artanh x reproduces the measured rates to the digits shown; the test demanded agreement within 2 percent. The first correction, 4x³/3, adds 0.0013, 0.0107 and 0.0853. It accounts for the first difference to the digits given, and leaves 0.0003 and 0.009 to higher terms in the other two. For such a spectrum, after the first steps and while k is well below the number of levels, the exponent in (1) is the actual one. A larger exponent would need more information than Δ and W.

**7. The Rydberg series: a different late rate**

A Wannier exciton does provide more information. Its second level is isolated too, so the polynomial can be given a zero there:

p(E) = (E − E2) T_{k−2}(z₃(E)),

where z₃ maps [E3, EN] to [−1, 1]. The term i = 2 vanishes. For i ≥ 3 the extra factor contributes at most (EN − E2)²/Δ² to the ratio of squares, so

θ − E1 ≤ W tan²φ · [(EN − E2)/Δ]² / cosh²[2(k − 2) artanh√((E3 − E1)/W)].

The rate now contains E3 − E1, which is (8/9)E_b instead of (3/4)E_b. Zeros on further levels move it towards E_b. Each zero costs a large prefactor, however; for GaAs the first adds about 2 ln(W/Δ) = 17 to the logarithm.

A model with the GaAs inputs shows where this leads. Put the radial function u(r) of an s state on a chain of points r = jh, with hopping −t, diagonal element 2t − 1/(εjh) in atomic units, and t = 1/(2μh²). The kinetic band has width 4t. Setting it to 15 eV fixes h = 8.52 bohr, so a/h = 30.5. Start on site 1. Each application of H reaches one more site, and the hopping is never zero, so k steps span the first k sites. The Ritz value is then the lowest energy of the chain cut off after site k: **k Lanczos steps are a box with a hard wall at R = (k + 1)h.**

The error is the energy cost of that wall. To find it, let u(r, E) solve the radial equation with u(0, E) = 0, and let w = ∂u/∂E at E1. In atomic units

−u″/(2μ) + (V − E1)u = 0,  −w″/(2μ) + (V − E1)w = u.

Multiply the second equation by u and the first by w, and subtract:

(wu″ − uw″)/(2μ) = u².

The left side is the derivative of (wu′ − uw′)/(2μ), which vanishes at r = 0. Integrating, and using the normalization ∫u²dr = 1 for R well outside the exciton, gives wu′ − uw′ = 2μ. Hence (w/u)′ = −2μ/u². The wall requires u(R, E1 + δE) = 0. To first order this means u + δE·w = 0, so

δE = −u(R)/w(R) = 1/[2μ ∫^R dr/u²].

The lower limit is a fixed point outside the exciton, where the formula for (w/u)′ already holds; the part of w/u built up further in is a constant, which the growing integral soon exceeds. The integral is dominated by its upper end, where u is smallest. Insert u² = 4r²e^(−2r/a)/a³, set ρ = R/a, and integrate by parts twice:

∫^ρ e^(2y) y⁻² dy = [e^(2ρ)/(2ρ²)] · [1 + 1/ρ + O(1/ρ²)].

Since 1/(2μa²) = E_b, the result is

δE = 8E_b ρ² e^(−2ρ) / [1 + 1/ρ + O(1/ρ²)].  (5)

The leading term is proportional to the squared tail of the exciton at the wall, and 1/ρ gives the first correction. At k = 200, ρ = 201 × 8.52/260 = 6.59. The leading term is 2.7 × 10⁻³ meV, the corrected one 2.3 × 10⁻³ meV, and the Lanczos run gives 2.2 × 10⁻³ meV. At k = 300 the three numbers are 8.5, 7.7 and 7.6, in units of 10⁻⁶ meV.

Equation (5) also connects with the bound. On the chain the tail falls as e^(−λj), apart from a power of j. Far out, where the Coulomb term is negligible, the equation for u gives 2t − 2t cosh λ = −E_b, or sinh²(λ/2) = E_b/(4t). Hence tanh²(λ/2) = E_b/(4t + E_b) ≈ E_b/W. The squared tail decays per step at the rate

2λ = 4 artanh√(E_b/W).

This is the exponent of (1) with the gap replaced by the binding energy. Its value is 0.0655, against 0.0567 from the gap. Between k = 200 and 300, after division by ρ², the measured rate is 0.0648. The factor 1 + 1/ρ falls over this range and lowers the apparent rate by about 0.0004, which accounts for more than half of the remaining difference.

**8. How pessimistic is the count?**

The chain reaches one percent of its gap after 151 steps. The bound (1), evaluated with the chain's own gap, width and start weight, asks for 415, and the version with a zero on E2 asks for 658. The zero improves the late rate, but at this accuracy its prefactor costs more than it saves.

Most of the excess in 415 lies in the prefactor. With the chain's start weight, 1.3 × 10⁻⁴, the factor 4W tan²φ in (2) is about 5 × 10⁵ eV. The corresponding factor 8E_bρ² in (5) is about 0.8 eV at ρ = 5. The logarithm of their ratio is 13, which at a rate of 0.0655 amounts to some 200 steps. The bound uses one Chebyshev polynomial, chosen from Δ and W alone, whereas Lanczos finds the best polynomial for the actual levels and weights. The smaller rate accounts for most of the rest.

The 151 steps have a direct meaning: the wall then stands at 4.98 exciton radii. In this model the method must carry the pair outward, one hop per step, until the tail beyond the wall no longer matters. With W = 4t we have h = √(2/(μW)) and a = 1/√(2μE_b), so the number of hops per radius is a/h = ½√(W/E_b) = 30.5. That is the square-root law in real space. The hard wall and the factor ½ belong to the chain: on a simple cubic lattice, where W = 12t, the same argument gives a/h = √(W/(12E_b)) = 17.6, and only the scaling with √(W/E_b) carries over.

The chain's start weight differs from (4) because its first site stands for a radial shell, not a unit cell. The 151 steps are therefore a property of the chain, and suggest, without proving it, that a GaAs calculation may need fewer than 471 steps.

A compact exciton shows the other regime. On a periodic cubic lattice of 11³ relative positions, with hopping 1.25 eV, a contact attraction of 7 eV and the start vector at zero separation, the gap is 1.02 eV, the width 15.7 eV and the start weight 0.72. Lanczos needs 6 steps for one percent of the gap, and the bound asks for 9. On larger lattices the gap falls by about 0.02 eV and the width rises to 16.0 eV, while the start weight and both counts stay the same. This is not a calculation of LiF, but its ratio of gap to width is similar. With most of the start vector already in the exciton, the factor 4W tan²φ is only about 24 eV, against 5 × 10⁵ eV for the chain.

**9. Where the estimate stops applying**

If two bright levels nearly coincide, Δ → 0 and the count (3) diverges. This concerns separating the two. If a tolerance larger than Δ is acceptable, apply the Chebyshev polynomial to [E3, EN] alone. In the first inequality of section 2 the term i = 2 then contributes at most Δ, because its weight is part of the denominator. The others are bounded as before:

θ − E1 ≤ Δ + W tan²φ / cosh²[2(k − 1) artanh√((E3 − E1)/W)].

The energy settles to within the splitting at a rate set by the next distinct level. The Ritz vector may still be a mixture of the two states.

If the exciton is dark for the chosen |s⟩, then c² = 0, tan²φ is infinite, and the method converges to the lowest visible level instead. If the wave-vector mesh is too coarse to hold an exciton of 260 bohr, the matrix has a different Δ; its own exciton may converge in a different number of steps, but to the wrong energy. The bound measures the distance to the lowest visible eigenvalue of the given matrix, not to the physical exciton.

Finally, the derivation used a Hermitian H and exact arithmetic. The full problem with antiresonant pairs is not Hermitian in the ordinary scalar product and needs a separate argument. The runs quoted here kept the Lanczos vectors orthogonal explicitly, and in all of them the error stayed below (1) at every step, apart from rounding. The numerical output lists the remaining values.

Computed values

```
One level below a dense band (width 1): error decay rate per step
  gap/width 0.01: Lanczos 0.4013, 4 artanh sqrt 0.4013, 4 sqrt 0.4000
  gap/width 0.04: Lanczos 0.8109, 4 artanh sqrt 0.8109, 4 sqrt 0.8000
  gap/width 0.16: Lanczos 1.6946, 4 artanh sqrt 1.6946, 4 sqrt 1.6000
Common width W: 15.0 eV; tolerance: 0.01 of the gap
GaAs inputs: mass 0.05, dielectric constant 13.0, cell 300 bohr^3
GaAs exciton binding: 4.03 meV; radius: 260 bohr
GaAs start weight v/(pi a^3): 5.43e-06; zone sum: 5.34e-06
LiF inputs: gap 1.0 eV, start weight 0.1
GaAs gap: 3.02 meV; sqrt(W/gap): 70.49
GaAs log term ln(4 W tan^2/tol): 26.63
GaAs sufficient steps: 471 (sharp form), 471 (simple form)
GaAs sharp steps, gap halved: 682; doubled: 325; weight/10: 511
LiF gap: 1000.00 meV; sqrt(W/gap): 3.87
LiF log term ln(4 W tan^2/tol): 10.90
LiF sufficient steps: 12 (sharp form), 12 (simple form)
LiF sharp steps, gap halved: 17; doubled: 8; weight/10: 14
Ratio of sufficient steps GaAs/LiF: 39.2
Ratio of sqrt(W/gap) GaAs/LiF: 18.2
GaAs chain: spacing 8.52 bohr, radius/spacing 30.5
GaAs chain: gap 3.018 meV, width 15.004 eV, start weight 1.32e-04
  k=50: error 5.43e+00 meV, bound 2.51e+07 meV
  k=100: error 3.83e-01 meV, bound 1.65e+06 meV
  k=200: error 2.22e-03 meV, bound 5.69e+03 meV
  k=300: error 7.61e-06 meV, bound 1.96e+01 meV
GaAs chain steps to 0.01 gap: Lanczos 151, bound 415, bound with zero on E2 658
GaAs chain: box radius at that step / exciton radius: 4.98
GaAs chain late rate per step: 0.0648; from binding 0.0655; from gap 0.0567
Compact lattice model: 11^3 sites, attraction 7.0 eV, hopping 1.25 eV
Compact model: gap 1.022 eV, width 15.683 eV, start weight 0.724
Compact model steps to 0.01 gap: Lanczos 6, bound 9
```
